\section*{Endpoint test for condensation during polytropic compression}

\textbf{Problem.} A gas that carries the vapours of a sublimable solid is compressed in one pump stage from the inlet state $(p_0,T_0)$ to the outlet pressure $p_1>p_0$, along a polytrope with exponent $m>1$.
(a) Find the saturation ratio along the path and its logarithmic slope.
(b) Show that its largest value lies at the inlet or at the outlet, and state the resulting test for condensation.
(c) Decide which end governs, find the exponent above which the outlet is undersaturated, and locate the onset of saturation when the outlet is supersaturated.
(d) Evaluate the results for a model of NH$_4$Br in a cooled stage with $m$ close to one.

\subsection*{Premises and conventions}

\begin{enumerate}
\item[P1.] The gas is an ideal mixture with one pressure $p$ and one temperature $T$ at each point of the path.
\item[P2.] The solid X is pure, its chemical potential depends on temperature alone, and it is taken at the local gas temperature. One mole of it sublimes to $n$ moles of gas:
\begin{equation}
\mathrm{X(s)}\rightleftharpoons\sum_i\nu_i\,\mathrm{G}_i\mathrm{(g)},\qquad \nu_i>0,\qquad n=\sum_i\nu_i .
\label{eq:reaction}
\end{equation}
\item[P3.] The sublimation enthalpy $\Delta H$, counted per mole of solid, is positive and constant over the temperatures considered.
\item[P4.] The mole fractions $y_i>0$ of the vapours are constant along the path. The saturation ratio is thus evaluated for a gas that has neither lost nor gained material in the stage.
\item[P5.] The molar volume $v$ of the gas obeys $pv^m=\text{const}$, with a single exponent $m>1$ for the whole stage.
\end{enumerate}

$R$ is the gas constant and $p^\circ$ the standard pressure. Condensation means formation of the solid from the gas, the reverse of reaction \eqref{eq:reaction}. The subscripts 0 and 1 mark inlet and outlet.

\subsection*{(a) The saturation ratio and its slope}

\textbf{Step 1. Driving force.} By P1 the chemical potential of vapour $i$ is $\mu_i=\mu_i^\circ(T)+RT\ln(y_ip/p^\circ)$. By P2 that of the solid is $\mu_{\mathrm X}^\circ(T)$. The Gibbs energy of sublimation per mole of solid is therefore
\begin{equation}
\Delta G=\sum_i\nu_i\mu_i-\mu_{\mathrm X}^\circ=RT\ln\frac{Q}{K},
\qquad
Q=\prod_i\left(\frac{y_ip}{p^\circ}\right)^{\nu_i},
\label{eq:dG}
\end{equation}
where the equilibrium constant is defined by $-RT\ln K=\sum_i\nu_i\mu_i^\circ-\mu_{\mathrm X}^\circ$. We define the saturation ratio per mole of gas, that is, as the $n$th root of $Q/K$:
\begin{equation}
S=\left(\frac{Q}{K}\right)^{1/n}=\frac{\bar y\,p}{p_e(T)},
\qquad
\bar y=\prod_i y_i^{\nu_i/n},
\qquad
p_e=p^\circ K^{1/n}.
\label{eq:S}
\end{equation}
Here $\bar y$ is the weighted geometric mean of the mole fractions, and $p_e$ is the same mean of the partial pressures at equilibrium. For a single vapour with $n=1$, $S$ is the partial pressure divided by the vapour pressure.

Forming one mole of solid changes the Gibbs energy by $-\Delta G=-nRT\ln S$. Condensation therefore lowers the Gibbs energy where $S>1$ (supersaturation) and raises it where $S<1$ (undersaturation).

\textbf{Step 2. Temperature dependence of $K$.} The van 't Hoff equation reads $d\ln K/dT=\Delta H/(RT^2)$. With $\Delta H$ constant (P3) it integrates to
\begin{equation}
\ln K=\frac{\Delta s^\circ}{R}-\frac{\Delta H}{RT}.
\label{eq:K}
\end{equation}
Comparison with $-RT\ln K=\Delta H-T\Delta s^\circ$ identifies the integration constant $\Delta s^\circ$ as the standard entropy of sublimation. Dividing by $n$ and subtracting the value at $T_0$ gives
\begin{equation}
\ln\frac{p_e(T)}{p_e(T_0)}=\frac{\Delta H}{nR}\left(\frac1{T_0}-\frac1T\right)
=B\left(1-\frac{T_0}{T}\right),
\qquad
B=\frac{\Delta H}{nRT_0}>0 .
\label{eq:pe}
\end{equation}

\textbf{Step 3. Temperature along the path.} Inserting $v=RT/p$ into P5 shows that $p^{1-m}T^m$ is constant, so that $T\propto p^{(m-1)/m}$. Introduce
\begin{equation}
x=\ln\frac{p}{p_0},\qquad L=\ln\frac{p_1}{p_0}>0,\qquad \kappa=\frac{m-1}{m}.
\label{eq:vars}
\end{equation}
The stage is the interval $0\le x\le L$. The parameter $\kappa$ increases with $m$ and lies between 0 and 1, and $m=1/(1-\kappa)$. The path is
\begin{equation}
T=T_0\,e^{\kappa x},\qquad \frac{dT}{dx}=\kappa T,\qquad T_1=T_0\,e^{\kappa L}.
\label{eq:path}
\end{equation}
If the path is traversed reversibly by a gas of molar heat capacity $c_p$, the first law gives the heat taken up per mole as
\begin{equation}
\delta q=c_p\,dT-v\,dp=(\kappa c_p-R)\,T\,dx .
\label{eq:heat}
\end{equation}
A cooled stage, from which heat is withdrawn, thus has $\kappa<R/c_p$. The limit $m\to1$ is isothermal compression.

\textbf{Step 4. The function $\ln S$ and its slope.} Write $f(x)=\ln S$ and $f_0=\ln S_0$. Since $\bar y$ is constant (P4), Eq.~\eqref{eq:S} gives $f=f_0+x-\ln[p_e(T)/p_e(T_0)]$. With Eqs.~\eqref{eq:pe} and \eqref{eq:path} this becomes
\begin{equation}
f(x)=f_0+x-B\left(1-e^{-\kappa x}\right).
\label{eq:f}
\end{equation}
Differentiate, and use $Be^{-\kappa x}=BT_0/T=\Delta H/(nRT)$:
\begin{equation}
\boxed{\;\frac{d\ln S}{d\ln p}=f'(x)=1-\kappa Be^{-\kappa x}
=1-\frac{\Delta H}{nRT}\,\frac{m-1}{m}\;}
\label{eq:slope}
\end{equation}
The first term is the rise of the partial pressures under compression. The second is the rise of the equilibrium pressure as the gas warms. The logarithm of the unrooted ratio $Q/K=S^n$ is $nf$, so its slope is $n$ times Eq.~\eqref{eq:slope}, and it has the same zeros and the same positions of its extrema as $f$.

\subsection*{(b) Convexity and the endpoint test}

\textbf{Step 5. Curvature.} A second differentiation gives
\begin{equation}
f''(x)=\kappa^2Be^{-\kappa x}=\frac{\Delta H}{nRT}\left(\frac{m-1}{m}\right)^2>0 .
\label{eq:curv}
\end{equation}
The sign follows from $\Delta H>0$ and $m>1$. Hence $\ln S$ is strictly convex in $\ln p$: as the gas warms, the second term of the slope shrinks in magnitude, while the first stays equal to one.

\textbf{Step 6. The curve lies below its chord.} Fix a point $0<x<L$. Integration by parts on either side of it yields
\begin{equation}
\begin{aligned}
\int_0^x u\,f''(u)\,du&=x f'(x)-f(x)+f(0),\\
\int_x^L (L-u)\,f''(u)\,du&=-(L-x)f'(x)+f(L)-f(x).
\end{aligned}
\label{eq:parts}
\end{equation}
Multiply the first line by $(L-x)/L$ and the second by $x/L$, and add. The terms in $f'(x)$ cancel. In terms of the chord
\begin{equation}
\ell(x)=\left(1-\frac xL\right)f(0)+\frac xL\,f(L)
\label{eq:chord}
\end{equation}
the sum is
\begin{equation}
\ell(x)-f(x)=\frac{L-x}{L}\int_0^x u\,f''(u)\,du+\frac xL\int_x^L(L-u)\,f''(u)\,du .
\label{eq:gap}
\end{equation}
By Eq.~\eqref{eq:curv} both integrals are positive, so $f(x)<\ell(x)$. The chord is a weighted mean of $f(0)$ and $f(L)$ with positive weights that sum to one, and so it cannot exceed the larger of the two. Therefore
\begin{equation}
f(x)<\ell(x)\le\max\left[f(0),f(L)\right]\qquad(0<x<L).
\label{eq:ineq}
\end{equation}
The same argument applies to any subinterval of the stage.

\textbf{Step 7. The test.} The exponential function is increasing, so the inequality carries over from $f$ to $S$. Under P1--P5,
\begin{equation}
\boxed{\;\max_{p_0\le p\le p_1}S=\max(S_0,S_1)\;}
\label{eq:max}
\end{equation}
with the two end values
\begin{equation}
S_0=\frac{\bar y\,p_0}{p_e(T_0)},\qquad
S_1=S_0\,\frac{p_1}{p_0}\exp\left[-B\left(1-\frac{T_0}{T_1}\right)\right].
\label{eq:ends}
\end{equation}
If $S_0<1$ and $S_1<1$, the gas is undersaturated throughout the stage. Condensation then raises the Gibbs energy at every point, so a stage that is free of solid stays free of it, in agreement with P4. Conversely, a gas that is undersaturated throughout is undersaturated at both ends. The pair of conditions $S_0<1$, $S_1<1$ is thus necessary and sufficient.

Since $S\propto\bar y$, dividing all the $y_i$ by a factor $D$ at unchanged $p_0$, $p_1$, $T_0$ and $m$ divides $S$ by $D$ at every point. A stream that fails the test passes it after dilution with inert gas by any factor $D>\max(S_0,S_1)$.

\textbf{Step 8. The part played by P5 and P2.} Suppose that the local exponent $\kappa(x)=d\ln T/dx$ varies along the path. The slope is still $1-\kappa\,\Delta H/(nRT)$, but its derivative gains a term:
\begin{equation}
f''=\frac{\Delta H}{nRT}\left(\kappa^2-\frac{d\kappa}{dx}\right).
\label{eq:variable}
\end{equation}
The proof of Step 6 carries over when $d\kappa/dx<\kappa^2$ throughout. P5 secures this by making $d\kappa/dx$ zero.

Suppose instead that the solid is to form on a surface at a temperature $T_w$ different from $T$, exposed to the same partial pressures. Then $p_e(T_w)$ replaces $p_e(T)$ in Eq.~\eqref{eq:S}, and Eq.~\eqref{eq:pe} gives
\begin{equation}
S_w=S\exp\left[\frac{\Delta H}{nR}\left(\frac1{T_w}-\frac1T\right)\right].
\label{eq:wall}
\end{equation}
For $T_w\ge T$ we have $S_w\le S$, so a passed test covers every surface at least as warm as the adjacent gas. A colder surface has $S_w>S$ and must be tested with Eq.~\eqref{eq:wall}.

\subsection*{(c) Governing end, threshold exponent and onset}

\textbf{Step 9. The three shapes of the curve.} Equation~\eqref{eq:slope} can be written as
\begin{equation}
f'=1-\frac{T_*}{T},\qquad T_*=\frac{\kappa\,\Delta H}{nR}=\kappa B\,T_0 .
\label{eq:Tstar}
\end{equation}
Because $T$ rises monotonically from $T_0$ to $T_1$, there are three cases.
\begin{enumerate}
\item[(i)] If $T_*\le T_0$, the slope is positive for $x>0$. $S$ rises throughout and is largest at the outlet.
\item[(ii)] If $T_0<T_*<T_1$, the slope changes from negative to positive where $T=T_*$. $S$ passes through an interior minimum.
\item[(iii)] If $T_*\ge T_1$, the slope is negative for $x<L$. $S$ falls throughout and is largest at the inlet.
\end{enumerate}
In case (ii), setting $\kappa Be^{-\kappa x}=1$ and inserting the solution into Eq.~\eqref{eq:f} gives the position and value of the minimum:
\begin{equation}
x_*=\frac{\ln(\kappa B)}{\kappa},\qquad
f(x_*)=f_0+x_*-B+\frac1\kappa .
\label{eq:min}
\end{equation}
For $B>1$ the inlet slope $1-\kappa B$ changes sign at the exponent
\begin{equation}
m_a=\frac{B}{B-1}=1+\frac1{B-1}.
\label{eq:ma}
\end{equation}
When $B$ is large, an exponent close to one is therefore enough to reverse the initial trend of $S$.

\textbf{Step 10. Which end is higher.} From Eq.~\eqref{eq:f},
\begin{equation}
\ln\frac{S_1}{S_0}=L-B\left(1-e^{-\kappa L}\right).
\label{eq:diff}
\end{equation}
This equals $L$ at $\kappa=0$ and decreases strictly with $\kappa$, its derivative being $-BLe^{-\kappa L}$. For $L\ge B$ it stays positive. For $L<B$ it vanishes when $e^{-\kappa L}=1-L/B$, that is, at
\begin{equation}
\kappa_c=-\frac1L\ln\left(1-\frac LB\right),\qquad m_c=\frac1{1-\kappa_c},
\label{eq:mc}
\end{equation}
where $m_c$ exists provided that $\kappa_c<1$. The outlet then governs for $m<m_c$ and the inlet for $m>m_c$. If $L\ge B$ or $\kappa_c\ge1$, the outlet governs for every $m>1$.

\textbf{Step 11. Threshold for an undersaturated outlet.} Let the inlet be undersaturated, $f_0<0$. The remaining condition $f(L)<0$ reads
\begin{equation}
B\left(1-\frac{T_0}{T_1}\right)>f_0+L .
\label{eq:outlet}
\end{equation}
The left side lies between 0 and $B$. If $f_0+L\le0$, the condition holds for every $m>1$; if $f_0+L\ge B$, it holds for none. Between these limits it is equivalent to $T_1>T_s$, where
\begin{equation}
T_s=\frac{T_0}{1-(f_0+L)/B}
\label{eq:Ts}
\end{equation}
is the temperature at which gas at the outlet pressure is saturated. By Eq.~\eqref{eq:path}, $T_1>T_s$ means $\kappa>\kappa_s$, or $m>m_s$, with
\begin{equation}
\kappa_s=\frac1L\ln\frac{T_s}{T_0},\qquad m_s=\frac1{1-\kappa_s},
\label{eq:ms}
\end{equation}
provided that $\kappa_s<1$. Cooling that brings the exponent below $m_s$ makes the outlet supersaturated. Since $p_e$ increases with temperature, a surface exposed to the outlet gas has $S_w<1$ when $T_w>T_s$, whatever the exponent.

\textbf{Step 12. Onset of saturation.} Let $f(0)<0<f(L)$. By continuity $f$ has a zero $x_d$ inside the stage. There is no second zero: if there were two, Eq.~\eqref{eq:ineq}, applied between the inlet and the later zero, would make $f$ negative at the earlier one.

To find $x_d$, put $a=B-f_0$, so that $f(x_d)=0$ becomes $x_d-a=-Be^{-\kappa x_d}$. With $w=\kappa(x_d-a)$ this is
\begin{equation}
w=-\kappa Be^{-\kappa x_d},\qquad\text{or}\qquad w\,e^{w}=-\kappa Be^{-\kappa a}.
\label{eq:w}
\end{equation}
The second form is solved by the Lambert function $W$, the inverse of $w\mapsto we^w$. The branch follows from the slope. By the mean value theorem $f'$ is positive somewhere between the inlet and $x_d$, and $f'$ is increasing, so $f'(x_d)>0$. Equations~\eqref{eq:slope} and \eqref{eq:w} give $f'(x_d)=1+w$. Hence $w>-1$, which selects the principal branch $W_0$:
\begin{equation}
x_d=a+\frac1\kappa\,W_0\!\left(-\kappa Be^{-\kappa a}\right),\qquad p_d=p_0\,e^{x_d}.
\label{eq:onset}
\end{equation}
The gas is undersaturated for $p_0\le p<p_d$. At the fixed composition of P4 it is supersaturated from $p_d$ to the outlet.

\subsection*{(d) Numerical illustration: a model of NH$_4$Br in a cooled stage}

Take a model salt that sublimes according to
\begin{equation}
\mathrm{NH_4Br(s)}\rightleftharpoons\mathrm{NH_3(g)}+\mathrm{HBr(g)},
\qquad n=2,\qquad \bar y=\sqrt{y_{\mathrm{NH_3}}\,y_{\mathrm{HBr}}}.
\label{eq:salt}
\end{equation}
Its parameters are assumed round values: $\Delta H=190$~kJ/mol and $\Delta s^\circ=280$~J/(mol\,K), with $p^\circ=100$~kPa. The gas is given an assumed heat capacity $c_p=3.5\,R$. All results below belong to this model and are not data on the real salt.

An inert carrier with 0.010\,\% NH$_3$ and 0.0025\,\% HBr by mole enters at $p_0=100$~Pa and $T_0=350$~K and leaves at $p_1=10$~kPa. Then $\bar y=0.0050$\,\%, $L=4.605$ and $B=32.65$. Equations~\eqref{eq:S} and \eqref{eq:K} give
\begin{equation}
p_e(T_0)=0.0136\ \mathrm{Pa},\qquad S_0=0.366,\qquad f_0=-1.004.
\label{eq:inletnum}
\end{equation}
The inlet is undersaturated, so the outlet decides the test. Both $L<B$ and $0<f_0+L<B$ hold, and Eqs.~\eqref{eq:ma}, \eqref{eq:mc}, \eqref{eq:Ts} and \eqref{eq:ms} yield
\begin{equation}
m_a=1.0316,\qquad m_c=1.0341,\qquad T_s=393.4\ \mathrm{K},\qquad m_s=1.0260.
\label{eq:thresholds}
\end{equation}
The table lists four settings of the exponent. Each has $\kappa<R/c_p$ and so describes a cooled stage.

\begin{center}
\begin{tabular}{ccccccll}
\hline
$m$ & $T_1$/K & $f'(0)$ & $f'(L)$ & case & $S_1$ & maximum at & test\\
\hline
1.02 & 383.1 & $0.360$ & $0.415$ & (i) & 2.19 & outlet & failed\\
1.03 & 400.2 & $0.049$ & $0.169$ & (i) & 0.609 & outlet & passed\\
1.035 & 409.0 & $-0.104$ & $0.055$ & (ii) & 0.331 & inlet & passed\\
1.05 & 435.8 & $-0.555$ & $-0.248$ & (iii) & 0.0592 & inlet & passed\\
\hline
\end{tabular}
\end{center}

For $m=1.035$ the slope changes sign within the stage. By Eq.~\eqref{eq:min} the stationary point lies at 1.86~kPa, where $S=0.316$. This is below both end values, as convexity requires, and the largest saturation ratio is the inlet value 0.366. A surface exposed to the outlet gas remains undersaturated as long as it is less than 15.6~K colder than that gas.

For $m=1.02$, which is below $m_s$, the gas leaves colder than $T_s$. Equation~\eqref{eq:onset} puts the onset of saturation at $p_d=1.44$~kPa, where $T=368.8$~K, and at fixed composition $S$ rises to 2.19 at the outlet. Isothermal compression would give $S_1=S_0\,p_1/p_0=36.6$. The gas in this model stage is undersaturated from inlet to outlet if the cooling is reduced until $m>1.0260$, or if, at $m=1.02$ and unchanged pressures and inlet temperature, the stream is diluted by a factor greater than 2.19.